# The free-energy maximum need not have committor one half

Let a coordinate $x$ diffuse between a state A at $x\le a$ and a state B at $x\ge b$. The committor $q(x)$ is the probability that a trajectory started at $x$ reaches B before A. It is tempting to expect $q=1/2$ at the top of the free-energy barrier. For overdamped motion with constant diffusivity the correct statement is

$$q'(x)=\frac{e^{F(x)/kT}}{\int_a^b e^{F(y)/kT}\,dy}. \tag{1}$$

Thus $q'$ is a normalized probability density on $[a,b]$. The maximum $x^*$ of $F$ is its mode, the point with $q=1/2$ is its median, and the mode and median of a skewed density generally differ. In the example below the committor at the maximum is 0.32.

## The counter-example

**The equation for the committor.** In a short time $\tau$ the coordinate moves by a random step $\xi$ with mean $-(D F'/kT)\tau$ and variance $2D\tau$, to first order in $\tau$. Here $D$ is constant, $F$ is the free energy whose equilibrium density is proportional to $e^{-F/kT}$, and a prime means $d/dx$. From an interior point the chance of reaching an end within $\tau$ vanishes faster than $\tau$. The fate of the trajectory is therefore decided after the step, and $q(x)$ is the average of $q(x+\xi)$:

$$q(x)=q(x)+q'\langle\xi\rangle+\tfrac12 q''\langle\xi^2\rangle+\dots$$

Cancelling $q(x)$, dividing by $D\tau$ and letting $\tau\to0$ gives

$$q''-\frac{F'}{kT}\,q'=0,\qquad q(a)=0,\quad q(b)=1. \tag{2}$$

Multiplication by $e^{-F/kT}$ turns the left side into $(e^{-F/kT}q')'$. Hence $q'=Ce^{F/kT}$, and the two end conditions fix $C$ as in (1). The value of $D$ has dropped out.

**The barrier.** Take

$$F(x)=-w\ln\!\left(e^{-s_Lx/w}+e^{s_Rx/w}\right),\qquad s_L,s_R,w>0.$$

Far to the left the first exponential dominates and $F\approx s_Lx$, a rise of slope $s_L$. Far to the right $F\approx -s_Rx$, a descent of slope $s_R$. The energy $w$ sets the rounding of the corner between them. With $S=s_L+s_R$, define

$$t=\frac{e^{s_Rx/w}}{e^{-s_Lx/w}+e^{s_Rx/w}}=\frac1{1+e^{-Sx/w}},$$

which grows from 0 to 1 along the axis. Differentiating $F$ gives

$$F'=s_L(1-t)-s_Rt=s_L-St .$$

The single zero is at $t=\alpha\equiv s_L/S$. Since $e^{Sx/w}=t/(1-t)$, the maximum lies at

$$x^*=\frac wS\ln\frac{\alpha}{1-\alpha}=\frac{w}{S}\ln\frac{s_L}{s_R}.$$

**The committor in closed form.** Put $n=w/kT$. The sum of exponentials in $F$ equals $e^{-s_Lx/w}/(1-t)$, and $e^{s_Lx/w}=[t/(1-t)]^{\alpha}$, so

$$e^{F/kT}=(1-t)^n\left(\frac{t}{1-t}\right)^{n\alpha}=t^{n\alpha}(1-t)^{n(1-\alpha)} .$$

From $dt/dx=(S/w)\,t(1-t)$ we have $dx=(w/S)\,dt/[t(1-t)]$. When the ends lie many $kT$ below the top, the integrals may be extended to the whole axis, and

$$q=\frac{\int_0^t u^{n\alpha-1}(1-u)^{n(1-\alpha)-1}du}{\int_0^1 u^{n\alpha-1}(1-u)^{n(1-\alpha)-1}du}\equiv I_t\big(n\alpha,\,n(1-\alpha)\big). \tag{3}$$

This is the regularized incomplete beta function, the cumulative distribution of a beta density in $t$. The mean of that density is $n\alpha/[n\alpha+n(1-\alpha)]=\alpha$. In the variable $t$ the free-energy maximum therefore sits at the mean, while $q=1/2$ is again the median.

**Numbers.** Take $s_L=4$ eV/nm, $s_R=1$ eV/nm, $w=0.040$ eV, $a=-0.12$ nm, $b=0.50$ nm and $T=450$ K, so that $kT=0.03878$ eV. Then $\alpha=0.8$, $n=0.040/0.03878=1.03$, and

$$x^*=\frac{0.040}{5}\ln4\ \text{nm}=0.0111\ \text{nm}.$$

The top lies 0.46 eV above $a$ and 0.48 eV above $b$, about $12\,kT$ in both cases. The two barriers are thus nearly equal, and the asymmetry is one of shape. Equation (3) gives

$$q(x^*)=I_{0.8}(0.825,\,0.206)=0.319 .$$

Quadrature of (1) with the finite ends and a finite-difference solution of (2) both give 0.31908, as does (3). Of 4000 Brownian trajectories started at $x^*$, a fraction 0.3197 reached B first, with a standard error of 0.0074. A trajectory released at the top falls back to A about twice as often as it goes on to B.

The point with $q=1/2$ lies at 0.0243 nm, which is 0.0132 nm beyond the maximum on the gentle side. The free energy there is lower than the top by only 0.0061 eV, or $0.16\,kT$. The height of a barrier can therefore be known to a fraction of $kT$ while the committor at the assigned top is far from one half.

**Why the steep side wins.** At the maximum the mean force vanishes and the first steps are unbiased. A short excursion to the left meets a strong force towards A. An equal excursion to the right meets a weaker force towards B, and the walker is more likely to wander back over the top. The sharp limit $w\ll kT$ shows this most simply. With both ends far below the top, the areas under $e^{(F-F^*)/kT}$, where $F^*=F(x^*)$, are $\int_0^\infty e^{-s_Ly/kT}dy=kT/s_L$ on the left and $kT/s_R$ on the right, so

$$q(x^*)\to\frac{1/s_L}{1/s_L+1/s_R}=\frac{s_R}{s_L+s_R}=0.2 .$$

Quadrature at $w=kT/1000$ gives 0.2002. In this limit the committor does not depend on temperature.

## The correct general statement

Let $F$ be continuous on $[a,b]$ with its highest value at one interior point $x^*$, and let $D$ be constant. Define the two areas

$$L=\int_a^{x^*}e^{(F-F^*)/kT}dx,\qquad R=\int_{x^*}^{b}e^{(F-F^*)/kT}dx .$$

Then

$$q(x^*)=\frac{L}{L+R},\qquad\text{and}\qquad q(x^*)=\tfrac12\iff L=R. \tag{4}$$

**Proof.** Integrate (1) from $a$ to $x^*$ and multiply numerator and denominator by $e^{-F^*/kT}$. The ratio is $L/(L+R)$, and it equals one half when $2L=L+R$, that is, when $L=R$. ∎

If $F(x^*+y)=F(x^*-y)$ and the ends are equidistant from $x^*$, the substitution $y\to-y$ maps $L$ onto $R$. Symmetry is thus sufficient. It is not necessary, because two flanks of different shape may have equal areas.

**Which part of the barrier counts.** Let $\ell_L(\varepsilon)$ be the total length of the points between $a$ and $x^*$ at which $F$ lies less than $\varepsilon$ below the top, and define $\ell_R(\varepsilon)$ likewise on the right. For any depth $d\ge0$,

$$e^{-d/kT}=\int_d^\infty e^{-\varepsilon/kT}\,\frac{d\varepsilon}{kT}.$$

Insert $d=F^*-F(x)$ into $L$ and exchange the order of integration. For each $\varepsilon$, the points that contribute are those with $F^*-F<\varepsilon$, and their length is $\ell_L(\varepsilon)$. Therefore

$$L=\int_0^\infty \ell_L(\varepsilon)\,e^{-\varepsilon/kT}\,\frac{d\varepsilon}{kT},$$

and similarly for $R$. The committor at the top compares the widths of the two flanks, averaged over depths of order $kT$. If the right flank is wider at every depth, then $q(x^*)<1/2$.

The depths of the wells hardly enter when the barrier is high and the shape of $F$ within a few $kT$ of the top is held fixed. With equal slopes of 2 eV/nm, the same $w$ and $T$, and ends at $-0.25$ and $0.60$ nm, the barriers are very unequal, about 0.47 and 1.17 eV, yet $q(x^*)=0.499999$. In the main example, moving $b$ from 0.50 to 0.80 nm changes the committor by less than $10^{-6}$. An exothermic step is not in itself a reason for $q(x^*)\ne1/2$. In many profiles, however, the depths also set the shape of the top. For two crossing parabolas of equal curvature the slopes at the crossing scale as the square roots of the barriers, and the same 0.47 and 1.17 eV give $q(x^*)=0.62$ at 450 K.

## The smooth top at low temperature

Suppose that the maximum is smooth, with $F''(x^*)=-\kappa<0$ and $F'''(x^*)=g$. With $y=x-x^*$,

$$F=F^*-\tfrac12\kappa y^2+\tfrac16gy^3+\dots$$

As $T\to0$ at fixed $F$, the weight $e^{(F-F^*)/kT}$ confines $y$ to a width $\sqrt{kT/\kappa}$. The cubic term divided by $kT$ is then of order $\sqrt{kT}$ and may be expanded:

$$e^{(F-F^*)/kT}\approx e^{-\kappa y^2/2kT}\left(1+\frac{g y^3}{6kT}\right).$$

The ends may be moved to infinity with exponentially small error. The half-line integrals needed are

$$\int_0^\infty e^{-\kappa y^2/2kT}dy=\frac12\sqrt{\frac{2\pi kT}{\kappa}},\qquad \int_0^\infty y^3e^{-\kappa y^2/2kT}dy=\frac{2(kT)^2}{\kappa^2}.$$

The cubic term adds $\frac{g}{6kT}\cdot\frac{2(kT)^2}{\kappa^2}=\frac{g\,kT}{3\kappa^2}$ to $R$ and subtracts the same amount from $L$, because $y^3$ is odd. The sum $L+R$ remains $\sqrt{2\pi kT/\kappa}$ at this order, so

$$q(x^*)\approx\frac12-\frac{g\,kT}{3\kappa^2}\sqrt{\frac{\kappa}{2\pi kT}}
=\frac12-\frac{g\sqrt{kT}}{3\sqrt{2\pi}\,\kappa^{3/2}}. \tag{5}$$

The rule $q(x^*)=1/2$ is thus recovered as $T\to0$, but when $g\ne0$ only slowly, as the square root of the temperature. The median follows by dividing the missing probability by the density $q'(x^*)=\sqrt{\kappa/2\pi kT}$:

$$x_{1/2}-x^*\approx\frac{g\,kT}{3\kappa^2}.$$

The next term in (5) is of order $(kT)^{3/2}$. To see this, set $y=\eta z$ with $\eta=\sqrt{kT}$. The exponent becomes $-\kappa z^2/2+\eta gz^3/6+\dots$, in which every further power of $z$ brings one more power of $\eta$. Changing the sign of $\eta$ is the same as changing the sign of $z$, which exchanges $L$ and $R$ and hence $q$ and $1-q$. The expansion of $q-1/2$ therefore contains odd powers of $\eta$ alone. In the model, lowering $kT$ from $w/400$ to $w/1600$ reduced the remainder by a factor 7.96, where $4^{3/2}=8$ is expected.

For the model, $F''=-S\,dt/dx=-(S^2/w)\,t(1-t)$. At $t=\alpha$ this gives $\kappa=s_Ls_R/w=100$ eV/nm². One more derivative gives $F'''=-(S^3/w^2)(1-2t)\,t(1-t)$, and with $1-2\alpha=(s_R-s_L)/S$,

$$g=\frac{s_Ls_R(s_L-s_R)}{w^2}=\frac{4\times3}{0.0016}=7500\ \text{eV/nm}^3 .$$

Equation (5) becomes

$$q(x^*)\approx\frac12-\frac{s_L-s_R}{3\sqrt{2\pi s_Ls_R}}\sqrt{\frac{kT}{w}} .$$

At 450 K this is 0.304, against the true 0.319. The shift of the median is predicted as $7500\times0.03878/(3\times100^2)=0.0097$ nm, against 0.0132 nm. Since $kT\approx w$, the expansion has no claim to accuracy here. At still higher temperature it fails outright: it reaches zero near $kT=6w$, whereas the committor tends to 0.2 as long as the barrier remains many $kT$ high. With $F$ held fixed, the computed values are 0.345 at 300 K, 0.319 at 450 K and 0.301 at 600 K, moving away from one half on heating.

A second case shows the opposite sign. Let

$$F'=-\kappa y\,(1+y/l_1)(1-y/l_2),$$

a quartic double well with its maximum at $y=0$ and minima at $-l_1$ and $l_2$. The quadratic term of $F'$ is $-\kappa(1/l_1-1/l_2)y^2$, so $g=-2\kappa(1/l_1-1/l_2)$. This is negative when the left well is nearer. The left flank then bends towards its minimum sooner and is the wider one close to the top, so $q(x^*)>1/2$. For $l_1=0.1$ nm, $l_2=0.3$ nm, $\kappa=100$ eV/nm² and $kT=0.001$ eV, quadrature gives 0.505624 and (5) gives 0.505607. A smooth barrier at low temperature can thus come very close to one half without being symmetric. This $kT$ corresponds to about 12 K and serves only to test (5); at 450 K the same profile gives 0.54.

When the slope vanishes at the maximum and the curvature on each side is nonzero, the return to one half needs the two curvatures to be equal. If the curvature jumps from $\kappa_L$ to $\kappa_R$ at the maximum, the half-Gaussian areas are proportional to $\kappa_L^{-1/2}$ and $\kappa_R^{-1/2}$, and the low-temperature limit is $\sqrt{\kappa_R}/(\sqrt{\kappa_L}+\sqrt{\kappa_R})$.

## What constant diffusivity contributes

If $D$ depends on $x$, the drift must be such that the equilibrium density $p\propto e^{-F/kT}$ carries no flux. The flux is $(\text{drift})\,p-(Dp)'$, so the drift is $(Dp)'/p=D'-DF'/kT$. The backward equation becomes

$$Dq''+\left(D'-\frac{DF'}{kT}\right)q'=0,\qquad\text{so}\qquad q'\propto\frac{e^{F/kT}}{D(x)} .$$

A varying $D$ can therefore spoil $q=1/2$ even on a symmetric barrier. Constant $D$ removes that cause, and the example shows that the shape of $F$ suffices.

Constant $D$ also fixes the coordinate up to a linear change of scale. Under a relabelling $z(x)$ with $z'>0$, the density becomes $p/z'$ and hence $F_z=F+kT\ln z'$, while squared steps scale so that $D_z=D\,z'^2$. The maximum of $F_z$ generally belongs to a different configuration from the maximum of $F$. The committor of a given configuration is unchanged, since it is a probability about trajectories.

## Setting the model beside a real case

The parameters are meant for the regime of a bulky titanium amide precursor, Ti(N(CH$_3$)$_2$)$_4$, working its way through a crowded ligand layer during atomic layer deposition of TiO$_2$. A temperature of 450 K is typical for such a process. The slopes, the rounding and $D=10^{-6}$ cm²/s are round assumptions. They are not a measured or computed profile, and the result 0.32 is a property of the model.

One assumption open to doubt is constant $D$, since crowding changes with depth. If $D$ doubles every 0.1 nm towards B, the committor at the maximum of the same $F$ rises to 0.40. If it halves every 0.1 nm, it falls to 0.24.

If the friction has no memory, inertia can be sized with the backward equation for position and velocity $v$. Let $m$ be the mass, $\gamma=kT/(mD)$ the friction rate, $c=\sqrt{kT/m}$, $u=v/c$ and $\Gamma=\gamma/c$. After division by $c$ the equation reads

$$u\,\partial_xq-\frac{F'}{kT}\partial_uq-\Gamma u\,\partial_uq+\Gamma\,\partial_u^2q=0 .$$

Insert $q=q_0+q_1u+q_2(u^2-1)+\dots$, where $q_0$ is the average over thermal velocities. The coefficients of $1$, $u$ and $u^2-1$ give, with $q_3$ dropped as being of higher order in $1/\Gamma$,

$$q_1'=\frac{F'}{kT}q_1,\qquad q_0'+2q_2'-\frac{2F'}{kT}q_2=\Gamma q_1,\qquad q_1'=2\Gamma q_2 .$$

The first and third yield $q_1\propto e^{F/kT}$ and $q_2=F'q_1/(2\Gamma kT)$. In the second, the terms with $F'^2$ cancel and $F''q_1/(\Gamma kT)$ remains. Since $kT\,\Gamma^2=m\gamma^2$,

$$q_0'\propto e^{F/kT}\left(1-\frac{F''}{m\gamma^2}\right).$$

For a mass of 224 u the friction rate is $1.67\times10^{14}$ s$^{-1}$, 25 times the barrier frequency $\sqrt{\kappa/m}$. The correction raises $q(x^*)$ by $3.3\times10^{-4}$, and a numerical solution carried to eight velocity polynomials agrees. At one third of the friction the numerical change is 0.003. For a molecule arriving from the gas on a bare surface the friction may be far weaker, and the overdamped description should not be assumed.

Tunnelling also has only a small effect, here measured on the rate. Averaging the transmission probability $1/(1+e^{-2\pi E/\hbar\omega})$ of a frictionless parabola of frequency $\omega=\sqrt{\kappa/m}$ over thermal energies $E$ gives an enhancement of 0.05 per cent. The model barrier, which departs from a parabola within $kT$ of its top, gives 0.06 per cent when treated as a potential. Memory in the friction matters more. The rate $\gamma$ above corresponds to a velocity relaxation time of 6 fs, shorter than a ligand layer needs to respond, so the memoryless estimate should not be read as the size of the dynamical correction for a real layer. For a friction kernel that decays exponentially with time constant $\tau_m$, the first-order factor multiplying $e^{F/kT}$ is $1+F''\tau_m/(m\gamma)$, opposite in sign to the inertial term and $\gamma\tau_m$ times larger. In the model it lowers $q(x^*)$ by about 0.005 for $\tau_m=0.1$ ps and by 0.04 to 0.05 for $\tau_m=1$ ps, so the departure from one half survives. Two omissions are not sized here: further slow variables, such as molecular orientation or ligand rearrangement, and the temperature dependence of $F$ itself.

## Reading a committor test

Suppose that 100 trajectories are launched from the maximum in the example. The standard error of the observed fraction is $\sqrt{0.319\times0.681/100}=0.047$, and the expected deviation from one half is $0.181/0.047=3.9$ such errors. The test would probably report a clear departure from $q=1/2$, although $x$ is a perfect coordinate: in this model the committor is a function of $x$ alone.

What tests a coordinate is the spread of committors among configurations that share the same value of $x$, after the binomial scatter of finite shooting has been removed. For a perfect coordinate no spread remains, whatever the common value. Conversely, a mean of one half proves little. If half the configurations at $x^*$ have committor near 0 and half near 1, the mean is one half, and the coordinate has missed the variable that decides the outcome. When $x$ is a perfect coordinate and its motion is overdamped diffusion, the point from which both states are equally likely is the median of the density proportional to $e^{F/kT}/D$, which need not be the maximum of $F$. When other slow variables matter, no single value of $x$ need mark that surface.

The numerical output below lists the main computed values.

## Computed results

```
temperature: 450 K; kT: 0.03878 eV
rising slope: 4.0 eV/nm; falling slope: 1.0 eV/nm
rounding energy w: 0.040 eV; w/kT: 1.0315
ends a, b: -0.12, 0.50 nm
barrier from a: 0.4600 eV
barrier from b: 0.4800 eV
position of maximum: 0.01109 nm
curvature kappa: 100.0 eV/nm^2
third derivative g: 7500 eV/nm^3
alpha (t at maximum): 0.800
committor at maximum, quadrature: 0.31908
committor at maximum, backward equation: 0.31908
committor at maximum, beta function: 0.31908
committor at maximum, 4000 Brownian paths: 0.3197
standard error of Brownian value: 0.0074
smooth-top law at this temperature: 0.3036
sharp-barrier limit: 0.200
quadrature near sharp limit (w = kT/1000): 0.2002
position of committor 1/2: 0.02428 nm
distance from maximum: 0.01319 nm
free energy below maximum there: 0.00614 eV = 0.158 kT
committor at maximum at 300 K, same F: 0.3448
committor at maximum at 450 K, same F: 0.3191
committor at maximum at 600 K, same F: 0.3013
low-T remainder ratio for kT cut by 4: 7.96
quartic well, quadrature: 0.505624; law: 0.505607
symmetric top, unequal depths: 0.499999
change of committor when b moves to 0.8 nm: -7.6e-07
standard error of 100 shots from maximum: 0.0466
deviation from 1/2 in those errors: 3.88
committor if D doubles per 0.1 nm toward b: 0.3994
committor if D halves per 0.1 nm toward b: 0.2355
precursor mass: 224.17 u; D: 1.0e-06 cm^2/s
friction rate: 1.669e+14 1/s; barrier frequency: 6.561e+12 rad/s
friction rate / barrier frequency: 25.44
inertial change of committor, Kramers: 3.30e-04
inertial change of committor, first order: 3.31e-04
inertial change at one third of the friction: 2.88e-03
hbar*omega/kT: 0.1114; parabolic tunnelling factor: 1.000517
```
